# Spin--orbit coupling in PAW: one-centre terms and scalar partial waves: test program

```python
# PAW one-centre spin-orbit (SO) matrix elements in ZORA form. Hartree atomic units.
# Result under test: (1/2) s.p K s.p = (1/2) pKp + xi(r) L.S, K = 1/(1-V/2c^2), xi = K'/r = K^2 V'/(2c^2 r).
# PAW: D_SO = Xi_nn' <L.S>, Xi_nn' = int_0^rc xi u_n u_n' dr; for a complete partial-wave set only the part of xi outside rc is omitted,
# and it is small: bare Coulomb fraction fC = 16 l(l+1)(2l+1)/(3 pi (8 Z rc)^1.5),
# bound zeta_out <= Qmax Pout/(2 c^2 rc^3).  zeta = int xi u^2 dr, u = rR, lam = eigenvalue of L.S,
# Qmax = max r^2 V' outside rc, Pout = norm outside rc. Outside quantities are taken over the grid points r > rc,
# not from rc itself, which lowers the printed values by a few per cent at most.
# Shifts and splittings printed as "exact" are radial ZORA solutions with SO in the frozen scalar-ZORA LDA potential.
import numpy as np, sympy as sp
from scipy.linalg import eigvalsh_tridiagonal, solve_banded
from scipy.integrate import cumulative_trapezoid as cumtrap, trapezoid
from scipy.special import jv
from scipy.constants import alpha, physical_constants
from pyscf.dft import libxc
C = 1/alpha
EV = physical_constants['Hartree energy in eV'][0]

# ---- symbolic operator identity ----
X = sp.symbols('x y z', real=True); x, y, z = X
sig = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]), sp.Matrix([[1, 0], [0, -1]])]
def msum(terms): return sum(terms, sp.zeros(2, 1))
def sdotp(p): return msum(sig[k]*(-sp.I)*p.diff(X[k]) for k in range(3))
def cross_p(v, f, k): return -sp.I*(v[(k+1) % 3]*f.diff(X[(k+2) % 3]) - v[(k+2) % 3]*f.diff(X[(k+1) % 3]))
def scalar_part(K, p): return -msum((K*p.diff(q)).diff(q) for q in X)/2
Kf = sp.Function('K')(*X); psi = sp.Matrix([sp.Function('f')(*X), sp.Function('g')(*X)])
gK = [Kf.diff(q) for q in X]
rest = sdotp(Kf*sdotp(psi))/2 - scalar_part(Kf, psi) - msum(sig[k]*cross_p(gK, psi, k) for k in range(3))/2
assert rest.expand() == sp.zeros(2, 1)
rs_ = sp.sqrt(x*x+y*y+z*z); Zs, cs = 3, 2
Ks = 1/(1+Zs/(rs_*2*cs**2)); xis = Ks**2*(Zs/rs_**2)/(2*cs**2*rs_)
psi = sp.Matrix([(x+2*y*z)*sp.exp(-x*x), (z-sp.I*x*y)*sp.exp(-y)])
so = (sdotp(Ks*sdotp(psi))/2 - scalar_part(Ks, psi)).subs({x: .3, y: -.5, z: .7}).evalf()
fo = (xis*msum(sig[k]*cross_p(X, psi, k) for k in range(3))/2).subs({x: .3, y: -.5, z: .7}).evalf()
assert max(abs(complex(t)) for t in so-fo) < 1e-10 and abs(complex(fo[0])) > 1e-2

# ---- angular matrix elements: differential operator + sphere quadrature versus ladder formula ----
ct, wt = np.polynomial.legendre.leggauss(8); ph = np.arange(16)*np.pi/8
CT, PH = np.meshgrid(ct, ph); WT = np.meshgrid(wt, ph)[0]*np.pi/8; ST = np.sqrt(1-CT**2)
def ongrid(f): return sp.lambdify(X, f, 'numpy')(ST*np.cos(PH), ST*np.sin(PH), CT)+0j*CT
I = sp.I
polys = [x-I*y, z, -(x+I*y), (x-I*y)**2, z*(x-I*y), 2*z*z-x*x-y*y, -z*(x+I*y), (x+I*y)**2]
lm = [(1, m) for m in (-1, 0, 1)]+[(2, m) for m in range(-2, 3)]
vals = [ongrid(p) for p in polys]; nrm = [np.sqrt((WT*abs(v)**2).sum()) for v in vals]
LS = np.zeros((16, 16), complex)
for k in range(3):
    Lv = [ongrid(sp.expand(cross_p(X, p, k))) for p in polys]
    Lk = np.array([[(WT*vals[i].conj()*Lv[j]).sum()/nrm[i]/nrm[j] for j in range(8)] for i in range(8)])
    LS += 0.5*np.kron(np.array(sig[k].tolist(), dtype=complex), Lk)
F = np.zeros((16, 16))
for j, (l, m) in enumerate(lm):
    F[j, j] = m/2; F[8+j, 8+j] = -m/2
    if m < l: F[8+j+1, j] = F[j, 8+j+1] = 0.5*np.sqrt(l*(l+1)-m*(m+1))
assert abs(LS-F).max() < 1e-12
assert np.allclose(np.linalg.eigvalsh(LS), [-1.5]*4+[-1]*2+[.5]*4+[1]*6, atol=1e-12)

# ---- radial ZORA solver on a logarithmic grid: tridiagonal A R = e B R, B = r^3 ----
N = 4000; xg = np.linspace(np.log(1e-7), np.log(40.), N); h = xg[1]-xg[0]; r = np.exp(xg); B = r**3
def xi_of(V, c=C): return np.gradient(1/(1-V/(2*c*c)), h, edge_order=2)/r**2
def build(V, l, lam=0., c=C):
    kr = r/(1-V/(2*c*c)); w = 0.25*(kr[1:]+kr[:-1])/h**2
    d = 0.5*l*(l+1)*kr+V*B
    if lam: d = d+lam*xi_of(V, c)*B
    d[:-1] += w; d[1:] += w; d[-1] += w[-1]
    return d, w
def apply(d, w, v):
    o = d*v; o[:-1] -= w*v[1:]; o[1:] -= w*v[:-1]; return o
def tsolve(d, w, e, b):
    n = len(b); ab = np.zeros((3, n)); ab[0, 1:] = -w[:n-1]; ab[2, :-1] = -w[:n-1]; ab[1] = d[:n]-e*B[:n]
    return solve_banded((1, 1), ab, b)
def refine(d, w, e, v, fixed):
    for it in range(fixed+3):
        if it >= fixed: e = v@apply(d, w, v)/(v@(B*v))
        v = tsolve(d, w, e+1e-9*(1+abs(e)), B*v); v = v/np.sqrt(h*(v@(B*v)))
    return v@apply(d, w, v)*h, v
def nodes(v):
    u = r*v; s = np.sign(u[abs(u) > 1e-5*abs(u).max()]); return int((s[1:] != s[:-1]).sum())
def states(V, l, n, lam=0., c=C, guess=None):
    d, w = build(V, l, lam, c)
    if guess is not None:
        out = [refine(d, w, 0., v, 0) for e, v in guess]
        if all(nodes(v) == i for i, (e, v) in enumerate(out)): return out
    ev = eigvalsh_tridiagonal(d/B, -w/np.sqrt(B[1:]*B[:-1]), select='i', select_range=(0, n-1),
                              tol=1e-7, lapack_driver='stebz')
    return [refine(d, w, e, r**-1.5, 3) for e in ev]
def regular(d, w, e, m):
    b = np.zeros(m); b[-1] = 1; return tsolve(d, w, e, b)

# scalar ZORA + lam*xi must give the exact Coulomb ZORA levels 2c^2 E/(2c^2+E), E = Dirac energy
Z = 82.
print(f"c = {C:.6f} a.u.; Z=82: a = Z/2c^2 = {Z/2/C**2:.4e} bohr, Z*alpha = {Z/C:.5f}")
for n, l in ((2, 1), (3, 2)):
    pair = []
    for kap, lam in ((l, -(l+1)/2), (l+1, l/2)):
        E = C*C*((1+(Z/C/(n-kap+np.sqrt(kap**2-(Z/C)**2)))**2)**-0.5-1); Ez = 2*C*C*E/(2*C*C+E)
        en = states(-Z/r, l, 1, lam)[0][0]; pair.append((en, Ez))
        assert abs(en/Ez-1) < 1e-4
        print(f"Coulomb Z=82 n={n} l={l} j={kap-.5}: grid {en:.3f} Ha, scaled Dirac {Ez:.3f} Ha")
    assert abs((pair[1][0]-pair[0][0])/(pair[1][1]-pair[0][1])-1) < 3e-3

# ---- zero-energy bare Coulomb law, nonrelativistic; r50 and r90 are rounded up to the next point of the x grid ----
def fC(l, Z, R): return 16*l*(l+1)*(2*l+1)/(3*np.pi*(8*Z*R)**1.5)
xb = np.arange(1e-6, 2000, 0.01); m0 = np.searchsorted(r, 2.5)
for l in (1, 2, 3):
    u = (regular(*build(-Z/r, l, 0., 1e6), 0., m0+3)*r[:m0+3])[:m0]
    ub = np.sqrt(r[:m0])*jv(2*l+1, np.sqrt(8*Z*r[:m0]))
    assert abs(u*(u@ub)/(u@u)-ub).max() < 0.02*abs(ub).max()
    cum = cumtrap(jv(2*l+1, xb)**2/xb**3, xb, initial=0)
    assert abs(cum[-1]*16*l*(l+1)*(2*l+1)-1) < 1e-4
    Xc = np.sqrt(8*Z*2.5); tail = 1-np.interp(Xc, xb, cum)/cum[-1]
    assert abs(tail/fC(l, Z, 2.5)-1) < 3/Xc
    x50, x90 = (xb[np.argmax(cum >= f*cum[-1])] for f in (.5, .9))
    print(f"bare Coulomb l={l}: Z*r50={x50**2/8:.3f}, Z*r90={x90**2/8:.3f} bohr; "
          f"Z=82 R=2.5: f={tail:.3e}, fC={fC(l, Z, 2.5):.3e}")

# ---- self-consistent scalar-ZORA LDA atoms ----
def vxc(rho, corr=True):
    rho = np.maximum(rho, 1e-30); vx = -(3*rho/np.pi)**(1/3)
    if not corr: return vx
    A, a1, b1, b2, b3, b4 = 0.0310907, 0.21370, 7.5957, 3.5876, 1.6382, 0.49294
    s = (3/(4*np.pi*rho))**(1/3); q = np.sqrt(s)
    Q = b1*q+b2*s+b3*s*q+b4*s*s; dQ = b1/(2*q)+b2+1.5*b3*q+2*b4*s; L = np.log1p(1/(2*A*Q))
    return vx-2*A*(1+a1*s)*L-s/3*(-2*A*a1*L+2*A*(1+a1*s)*dQ/(Q*(1+2*A*Q)))
rt = np.logspace(-6, 4, 30)
assert np.allclose(vxc(rt), np.ravel(libxc.eval_xc('LDA_X,LDA_C_PW', rt, spin=0, deriv=1)[1][0]), rtol=1e-4)
def hartree(n):
    Ne = cumtrap(n*B, dx=h, initial=0); o = cumtrap(n*r*r, dx=h, initial=0)
    return Ne/r+o[-1]-o, Ne
assert abs(hartree(4*np.exp(-2*r))[0]-(-np.expm1(-2*r)/r-np.exp(-2*r)))[r > 1e-3].max() < 1e-4
def atom(Z, occ, c=C, corr=True):
    assert sum(map(sum, occ)) == Z
    s = Z-np.maximum(Z/(1+0.53625*r*Z**(1/3)/0.8853)**2, 1.); S, R_ = [], []
    wgt = np.sqrt(r)*np.exp(-r/10); st = [None]*len(occ)
    for it in range(120):
        V = (s-Z)/r
        st = [states(V, l, len(o), 0., c, st[l]) for l, o in enumerate(occ)]
        n = sum(f*v*v for l, o in enumerate(occ) for f, (e, v) in zip(o, st[l]))
        vh, Ne = hartree(n); vx = vxc(n/(4*np.pi), corr); res = r*(vh+vx)-s
        if h*(n*r*r*abs(res)).sum() < 1e-6: return dict(V=V, st=st, n=n, vh=vh, vx=vx, Ne=Ne, Z=Z)
        S = (S+[s])[-8:]; R_ = (R_+[res])[-8:]
        if len(S) > 1:
            dS = np.diff(S, axis=0).T; dR = np.diff(R_, axis=0).T
            th = np.linalg.lstsq(dR*wgt[:, None], res*wgt, rcond=1e-10)[0]
            s = s-dS@th+0.3*(res-dR@th)
        else: s = s+0.3*res
    raise RuntimeError('no SCF convergence')
occC = [[2, 2], [2]]
a0 = atom(6, occC, 1e6, False)   # nonrelativistic exchange-only atom obeys 2T + W = 0
T = sum(f*e for l, o in enumerate(occC) for f, (e, v) in zip(o, a0['st'][l]))-h*(a0['n']*B*a0['V']).sum()
W = h*(a0['n']*B*(-6/r+0.5*a0['vh']+0.75*a0['vx'])).sum()
assert abs(2*T+W) < 2e-4*T
atoms = {'C': atom(6, occC), 'Si': atom(14, [[2]*3, [6, 2]]), 'Ge': atom(32, [[2]*4, [6, 6, 2], [10]]),
         'Sn': atom(50, [[2]*5, [6]*3+[2], [10]*2]), 'Pb': atom(82, [[2]*6, [6]*4+[2], [10]*3, [14]]),
         'Au': atom(79, [[2]*5+[1], [6]*4, [10]*3, [14]])}
cases = [('C', '2p', 1, 1.5), ('Si', '3p', 1, 2.0), ('Ge', '4p', 1, 2.3), ('Sn', '5p', 1, 2.5),
         ('Pb', '6p', 1, 2.5), ('Au', '5d', 2, 2.5), ('Pb', '5d', 2, 2.5), ('Pb', '4f', 3, 2.5)]
rows = []
print("shell rc/bohr eps/Ha zeta/Ha r50/bohr r99/bohr Pout")
for el, sh, l, rc in cases:
    a = atoms[el]; V = a['V']; xi = xi_of(V); e, v = a['st'][l][-1]; K = 1/(1-V/2/C**2)
    r2dV = a['Z']-a['Ne']+r*np.gradient(a['vx'], h)        # Gauss law plus xc slope
    win = (r > 1e-5) & (r < 6)
    assert abs(xi/(K*K*r2dV/(2*C*C*B))-1)[win].max() < 5e-3
    cum = np.cumsum(xi*B*v*v)*h; zeta = cum[-1]; out = r > rc
    r50, r99 = (r[np.argmax(cum >= f*zeta)] for f in (.5, .99))
    zo = h*(xi*B*v*v)[out].sum(); Po = h*(B*v*v)[out].sum(); Qm = r2dV[out & (r < 30)].max()
    bound = Qm*Po/(2*C*C*rc**3)
    assert 0 < zo <= bound and zo/zeta < 0.05 and r50 < rc/4
    k = len(a['st'][l])
    ej = [states(V, l, k, lam)[-1] for lam in (-(l+1)/2, l/2)]
    rows.append((el, sh, l, rc, zeta, zo/zeta, bound/zeta, Qm, ej, r50))
    print(f"{el} {sh} {rc:.1f} {e:.5f} {zeta:.5e} {r50:.4f} {r99:.3f} {Po:.3e}")
print("shell Qmax/e f_out bound fC split_1st/eV split_exact/eV")
for el, sh, l, rc, zeta, fo_, bd, Qm, ej, r50 in rows:
    print(f"{el} {sh} {Qm:.3f} {fo_:.2e} {bd:.2e} {fC(l, atoms[el]['Z'], rc):.2e} "
          f"{(l+.5)*zeta*EV:.5f} {(ej[1][0]-ej[0][0])*EV:.5f}")
fr = [t[5] for t in rows]
assert all(fr[i] > fr[i+1] for i in range(4)) and fr[4] < 1e-3 and fr[5] < 1e-3
assert all(0.1 < t[5]/fC(1, atoms[t[0]]['Z'], t[3]) < 3 for t in rows[:5])
assert rows[4][9] < rows[6][9] < rows[7][9]
assert abs((rows[0][8][1][0]-rows[0][8][0][0])/(1.5*rows[0][4])-1) < 0.01

# ---- lead 6p: exponents, Pauli form, energy-independent inner shape ----
pb = atoms['Pb']; V = pb['V']; xi = xi_of(V); e1, v1 = pb['st'][1][-1]; zeta = rows[4][4]; exact = rows[4][8]
i0 = np.searchsorted(r, 5e-6)
for name, v, g2 in (('scalar', v1, 3), ('p1/2', exact[0][1], 1), ('p3/2', exact[1][1], 4)):
    slope = 1+np.log(v[i0+1]/v[i0-1])/(2*h); g = np.sqrt(g2-(Z/C)**2)
    assert abs(slope-g) < 0.01
    print(f"Pb 6p exponent gamma {name}: grid {slope:.4f}, formula {g:.4f}")
zP = h*(xi*(1-V/2/C**2)**2*B*v1*v1).sum(); assert zP > zeta
print(f"Pb 6p zeta: ZORA {zeta*EV:.4f} eV, K^2 dropped (Pauli form, same ZORA orbital) {zP*EV:.4f} eV")
v5 = pb['st'][1][-2][1]; rk = (xi*B*v5@v1)**2/((xi*B*v5@v5)*(xi*B*v1@v1)); ov = h*(B*v5@v1)
assert rk > 0.98 and abs(ov) < 1e-6
print(f"Pb <5p|xi|6p>^2/(zeta5p zeta6p) = {rk:.5f}")

# ---- explicit PAW set for lead p channel (inner products are plain grid sums; the step h is absorbed in the normalisation of the waves) ----
ic = np.searchsorted(r, 2.5); m = ic+10; t = (r/r[ic])**2; ins = slice(0, ic+1)
def smooth(f, npt, pref):
    co = np.linalg.solve(np.vander(t[ic:ic+npt], npt), f[ic:ic+npt]/pref[ic:ic+npt])
    g = f.copy(); g[:ic] = pref[:ic]*np.polyval(co, t[:ic]); return g
Vt = smooth(V, 3, np.ones(N)); Vt[:ic] += 1.0*(1-t[:ic])**3
xit = xi_of(Vt); d, w = build(V, 1); dt, wtl = build(Vt, 1)
p1 = v1[:m]*np.sqrt(h)*np.sign(v1[ic]); p2 = regular(d, w, e1+0.4, m)
p2 = p2*np.sign(p2[ic])/np.sqrt((B[ins]*p2[ins]**2).sum())
def paw(phis, es):
    ph_ = np.array(phis).T; pt = np.array([smooth(p, 4, r[:m]) for p in phis]).T
    chi = np.zeros((N, len(es)))
    for j, e in enumerate(es): chi[ins, j] = (e*B[:m]*pt[:, j]-apply(dt[:m], wtl[:m-1], pt[:, j]))[ins]
    Bm = pt[ins].T@chi[ins]; P = chi@np.linalg.inv(Bm)
    g = lambda f, wt_: f[ins].T@(f[ins]*(wt_*B)[ins, None])
    q = g(ph_, 1.)-g(pt, 1.); D = Bm+q*np.array(es)[None, :]
    assert abs(D-D.T).max() < 1e-6*abs(D).max()
    return dict(P=P, q=q, D=(D+D.T)/2, Xi=g(ph_, xi), Xit=g(pt, xit), pt=pt)
def wood(dd, e, P, M, b):
    n = len(b); G = tsolve(dd, wtl, e, np.column_stack([b, P[:n]])); gb, GP = G[:, 0], G[:, 1:]
    return gb-GP@np.linalg.solve(np.eye(len(M))+M@(P[:n].T@GP), M@(P[:n].T@gb))
s1, s2 = paw([p1], [e1]), paw([p1, p2], [e1, e1+0.4])
Xi = s2['Xi']; rk2 = Xi[0, 1]**2/(Xi[0, 0]*Xi[1, 1]); assert rk2 > 0.99
print(f"PAW rc = {r[ic]:.4f} bohr, reference energies {e1:.5f}, {e1+0.4:.5f} Ha")
print(f"Xi11 {Xi[0,0]:.6f}, Xi12 {Xi[0,1]:.6f}, Xi22 {Xi[1,1]:.6f} Ha (phi2 unit norm in sphere)")
print(f"Xi12^2/(Xi11 Xi22) = {rk2:.6f}; smooth Xi~11 = {s2['Xit'][0,0]:.3e} Ha")
es = e1+0.2; ae = regular(d, w, es, m); ae = ae/ae[ic]; ref = (xi*B)[ins]@ae[ins]**2; err = []
for s in (s1, s2):
    b = np.zeros(m); b[-1] = 1; yv = wood(dt, es, s['P'], s['D']-es*s['q'], b); yv = yv/yv[ic]
    cf = s['P'][:m].T@yv; err.append(cf@s['Xi']@cf/ref-1)
assert abs(err[1]) < 0.03 and abs(err[1]) < abs(err[0])
print(f"off-reference e={es:.5f} Ha: rel. error of in-sphere SO, 1 proj {err[0]:.2e}, 2 proj {err[1]:.2e}")
def level(lam, full):
    P, q = s2['P'], s2['q']; D = s2['D']+lam*(Xi-(s2['Xit'] if full else 0)); dd = dt+(lam*xit*B if full else 0)
    v = v1*np.sqrt(h)*np.sign(v1[ic]); v[:ic] = s2['pt'][:ic, 0]; e = e1+lam*zeta
    for it in range(8):
        sh = e+1e-8; v = wood(dd, sh, P, D-sh*q, B*v+P@(q@(P.T@v))); cf = P.T@v
        nn = np.sqrt(v@(B*v)+cf@q@cf); v = v/nn; cf = cf/nn
        e = v@apply(dd, wtl, v)+cf@D@cf
    return e, v, cf
lev = []
for lam, name, ex in ((-1., 'p1/2', exact[0][0]), (.5, 'p3/2', exact[1][0])):
    eo, v, cf = level(lam, False); ef = level(lam, True)[0]
    tail = (xi*B*v*v)[ic+1:].sum(); pw = (xit*B*v*v)[ins].sum(); oc = cf@s2['Xit']@cf
    assert abs(pw-oc) < 0.05*(abs(xit)*B*v*v)[ins].sum()
    assert abs((ef-eo)/(lam*(tail+pw-oc))-1) < 0.02 and abs(ef-eo) < 1e-3*zeta
    lev.append((eo, ex))
    print(f"{name}: shift 1st order {lam*zeta:.5f}, PAW one-centre {eo-e1:.5f}, exact {ex-e1:.5f} Ha")
    print(f"{name}: full-one-centre {ef-eo:.3e}, lam*outside {lam*tail:.3e}, lam*residual {lam*(pw-oc):.2e} Ha")
    print(f"{name}: smooth in-sphere term {pw:.4e} Ha, one-centre copy {oc:.4e} Ha")
sP, sE = lev[1][0]-lev[0][0], lev[1][1]-lev[0][1]
assert abs(lev[0][0]-lev[0][1]) > abs(lev[1][0]-lev[1][1]) and abs(sP/sE-1) < 0.3
print(f"Pb 6p splitting: 1st order {1.5*zeta:.5f}, PAW {sP:.5f}, exact {sE:.5f} Ha")
print(f"Pb 6p splitting: 1st order {1.5*zeta*EV:.4f}, PAW {sP*EV:.4f}, exact {sE*EV:.4f} eV")
print("success")
```

Printed output:

```
c = 137.035999 a.u.; Z=82: a = Z/2c^2 = 2.1833e-03 bohr, Z*alpha = 0.59838
Coulomb Z=82 n=2 l=1 j=0.5: grid -982.740 Ha, scaled Dirac -982.740 Ha
Coulomb Z=82 n=2 l=1 j=1.5: grid -880.365 Ha, scaled Dirac -880.365 Ha
Coulomb Z=82 n=3 l=2 j=1.5: grid -389.264 Ha, scaled Dirac -389.264 Ha
Coulomb Z=82 n=3 l=2 j=2.5: grid -381.177 Ha, scaled Dirac -381.177 Ha
bare Coulomb l=1: Z*r50=1.353, Z*r90=2.940 bohr; Z=82 R=2.5: f=1.487e-04, fC=1.534e-04
bare Coulomb l=2: Z*r50=4.118, Z*r90=7.450 bohr; Z=82 R=2.5: f=7.418e-04, fC=7.668e-04
bare Coulomb l=3: Z*r50=8.080, Z*r90=18.758 bohr; Z=82 R=2.5: f=2.094e-03, fC=2.147e-03
shell rc/bohr eps/Ha zeta/Ha r50/bohr r99/bohr Pout
C 2p 1.5 -0.19902 2.17397e-04 0.3343 1.656 5.378e-01
Si 3p 2.0 -0.15297 7.97574e-04 0.1235 1.176 7.171e-01
Ge 4p 2.3 -0.14869 4.64948e-03 0.0487 0.441 6.312e-01
Sn 5p 2.5 -0.14210 1.06874e-02 0.0297 0.256 6.778e-01
Pb 6p 2.5 -0.13608 2.98934e-02 0.0168 0.144 7.162e-01
Au 5d 2.5 -0.26170 2.22381e-02 0.0668 0.430 1.125e-01
Pb 5d 2.5 -0.78287 3.77143e-02 0.0639 0.414 2.917e-02
Pb 4f 2.5 -4.90824 5.29925e-02 0.1978 0.560 9.845e-07
shell Qmax/e f_out bound fC split_1st/eV split_exact/eV
C 2p 2.652 1.55e-02 5.18e-02 1.67e-02 0.00887 0.00888
Si 3p 3.029 2.58e-03 9.06e-03 3.04e-03 0.03255 0.03269
Ge 4p 2.879 2.69e-04 8.55e-04 7.13e-04 0.18978 0.19440
Sn 5p 3.284 1.08e-04 3.55e-04 3.22e-04 0.43623 0.46486
Pb 6p 3.679 4.21e-05 1.50e-04 1.53e-04 1.22016 1.51222
Au 5d 3.123 1.27e-05 2.69e-05 8.11e-04 1.51282 1.54493
Pb 5d 3.679 2.86e-06 4.85e-06 7.67e-04 2.56565 2.61487
Pb 4f 3.679 9.13e-11 1.16e-10 2.15e-03 5.04700 5.06577
Pb 6p exponent gamma scalar: grid 1.6255, formula 1.6254
Pb 6p exponent gamma p1/2: grid 0.8028, formula 0.8012
Pb 6p exponent gamma p3/2: grid 1.9082, formula 1.9084
Pb 6p zeta: ZORA 0.8134 eV, K^2 dropped (Pauli form, same ZORA orbital) 1.1714 eV
Pb <5p|xi|6p>^2/(zeta5p zeta6p) = 0.99952
PAW rc = 2.5097 bohr, reference energies -0.13608, 0.26392 Ha
Xi11 0.029892, Xi12 0.062367, Xi22 0.130123 Ha (phi2 unit norm in sphere)
Xi12^2/(Xi11 Xi22) = 0.999995; smooth Xi~11 = 2.075e-06 Ha
off-reference e=0.06392 Ha: rel. error of in-sphere SO, 1 proj 4.78e-02, 2 proj 3.83e-03
p1/2: shift 1st order -0.02989, PAW one-centre -0.03639, exact -0.04232 Ha
p1/2: full-one-centre -1.309e-06, lam*outside -1.232e-06, lam*residual -7.69e-08 Ha
p1/2: smooth in-sphere term 2.6970e-06 Ha, one-centre copy 2.6200e-06 Ha
p3/2: shift 1st order 0.01495, PAW one-centre 0.01359, exact 0.01325 Ha
p3/2: full-one-centre 5.927e-07, lam*outside 6.070e-07, lam*residual -1.43e-08 Ha
p3/2: smooth in-sphere term 1.8155e-06 Ha, one-centre copy 1.8440e-06 Ha
Pb 6p splitting: 1st order 0.04484, PAW 0.04998, exact 0.05557 Ha
Pb 6p splitting: 1st order 1.2202, PAW 1.3600, exact 1.5122 eV
success
```
